# The quasi-static assumption in the ion inventory of a pulsed sheath

## Statement

**Model.** A plane conducting wafer at $x=0$ faces a uniform plasma of density $n_0$ in $x>0$. At $t=0$ its potential steps from zero to $-V_0$ and stays there for the pulse length $t_p$. The ions have charge $e$ and mass $M$ and move non-relativistically, without collisions. They are at rest until the sheath reaches them, so there is no Bohm drift. Electrons are absent from the sheath $0<x<s(t)$ and neutralise the ions beyond its sharp edge, where field and potential are zero. The edge advances at the speed $v=ds/dt>0$. No ions are created in the sheath, and the wafer absorbs every ion that reaches it and emits nothing.

In SI units the scales of the problem are

$$\omega=\sqrt{\frac{e^2n_0}{\varepsilon_0M}},\qquad u_0=\sqrt{\frac{2eV_0}{M}},\qquad s_0=\sqrt{\frac{2\varepsilon_0V_0}{en_0}}=\frac{u_0}{\omega}.\tag{1}$$

They are the ion plasma frequency, the speed gained in a fall through $V_0$, and the thickness of the ion-matrix sheath that exists before any ion has moved. The inventory $N$ is the number of ions in flight per unit area, and $\Gamma$ is the ion flux onto the wafer. The ion that arrives at time $t$ has the transit time $\tau$ and the impact energy $K$.

**Quasi-static result.** A Child sheath of thickness $s$, marked by the subscript $Q$, has

$$N_Q=\frac23\,\frac{n_0s_0^2}{s},\qquad v_Q=\frac29\,\frac{u_0s_0^2}{s^2},\qquad \tau_Q=\frac{3s}{u_0}.\tag{2}$$

The fraction of the $n_0s$ uncovered ions that is still in flight equals the transit time multiplied by the expansion rate:

$$\eta\equiv\frac{N_Q}{n_0s}=\frac23\left(\frac{s_0}{s}\right)^2=\frac{\tau_Qv_Q}{s}.\tag{3}$$

**The assumption.** Equations (2) and (3) rest on the quasi-static assumption: the sheath is treated as unchanged while an ion crosses it. By (3) the sheath grows during one transit by the fraction $\eta$, which is therefore the parameter of the correction.

**First correction.** Let $\eta\ll1$, and let the ions of the initial matrix sheath have landed. Let the edge speed vary smoothly on the scale of $s$, so that $s\,dv/ds$ and $s^2d^2v/ds^2$ are at most of order $v$. Then, at a given thickness $s$ and with relative remainders of order $\eta^2$,

$$N=N_Q\left(1+\tfrac{13}{30}\eta\right),\qquad v=v_Q\left(1+\tfrac25\eta\right),\qquad \tau=\tau_Q\left(1-\tfrac{29}{30}\eta\right),\tag{4}$$

$$\Gamma=n_0v_Q\left(1+\tfrac75\eta\right),\qquad K=eV_0\left(1-\tfrac25\eta\right).\tag{5}$$

The two quantities that coincide in (3) separate:

$$\frac{N}{n_0s}=\frac{\tau v}{s}\,(1+\eta).\tag{6}$$

**Size.** Take a PH₃ plasma of density 10¹⁵ m⁻³ and pulses of 5 µs. All ions are assumed to be PH₃⁺, of mass 34 amu, and the pulse height is assumed to be 5 kV. At the thickness that the quasi-static sheath reaches at the end of the pulse, this model has $\eta$ = 0.0782. To first order in $\eta$, the inventory is then 3.4 % and the flux onto the wafer 10.9 % above the Child values.

## Proof

### The sheath without the assumption

Label an ion by its starting position $a$, and define $q=s(t)-a$. Suppose that the ions keep their order, which is verified below. The ions between the labelled one and the edge are then those that started between $a$ and $s$, and they number $n_0q$ per unit area. Since the field vanishes at the edge, Gauss's law gives the field at the ion and its acceleration, both directed towards the wafer:

$$E=\frac{en_0q}{\varepsilon_0},\qquad \frac{eE}{M}=\omega^2q.\tag{7}$$

Each layer $dq'$ that the edge uncovers thus adds the constant acceleration $\omega^2dq'$ to every ion in flight ahead of it. Let $\theta(q')$ be the age of that layer, the time since the edge passed the position $s-q'$. Layers of the initial matrix sheath have the age $t$. A constant acceleration $\omega^2dq'$ acting for the time $\theta$ contributes the speed $\omega^2\theta\,dq'$ and the displacement $\tfrac12\omega^2\theta^2dq'$. Summing over the layers gives the speed $u$ of the ion and its depth $y=s-x$ below the edge:

$$u(q)=\omega^2\int_0^q\theta\,dq',\qquad y(q)=q+\frac{\omega^2}{2}\int_0^q\theta^2\,dq'.\tag{8}$$

The derivative $dy/dq=1+\tfrac12\omega^2\theta^2$ is positive, so no ion overtakes another, as supposed. Conservation of ions, $n\,dy=n_0\,dq$, gives the density in the sheath:

$$n=\frac{n_0}{1+\tfrac12\omega^2\theta^2}.\tag{9}$$

Let $q=\ell$ belong to the ion that is just arriving at the wafer. Then $N=n_0\ell$, $\tau=\theta(\ell)$ and $K=\tfrac12Mu(\ell)^2$. Two conditions close the problem. The first is that this ion lies at the depth $s$:

$$s=\ell+\frac{\omega^2}{2}\int_0^\ell\theta^2\,dq.\tag{10}$$

The second is that the field integrates to the applied voltage, $\int_0^sE\,dy=V_0$. Inserting (7) and $dy/dq$, and multiplying by $2\varepsilon_0/(en_0)$, turns it into

$$s_0^2=\ell^2+\omega^2\int_0^\ell q\,\theta^2\,dq.\tag{11}$$

No assumption on the rate of expansion has been made in (7)–(11). At $t=0$ all ages are zero, and (10) and (11) give $s=\ell=s_0$, the matrix sheath.

### Where the assumption enters

The quasi-static assumption changes these equations in two places.

1. **The edge is held still during a transit.** The term $q$ in $y(q)$ is the distance by which the edge has advanced since it uncovered the ion. Dropping it removes $\ell$ from (10), $\ell^2$ from (11) and the 1 from the denominator of (9).
2. **The rate of entry is held constant during a transit.** All ions in flight are taken to have been uncovered at the present edge speed, so that $\theta=q/v$.

With both changes, (8) gives $u=\omega^2q^2/(2v)$ and $y=\omega^2q^3/(6v^2)$, and (9) gives $n=2n_0v^2/(\omega^2q^2)$. The flux $nu=n_0v$ is the same at every depth. The field grows as $q\propto y^{1/3}$, so the potential is the Child potential

$$\phi=-V_0\left(\frac ys\right)^{4/3}.\tag{12}$$

The two conditions reduce to

$$s=\frac{\omega^2\ell^3}{6v^2},\qquad s_0^2=\frac{\omega^2\ell^4}{4v^2}.\tag{13}$$

Their ratio gives $\ell=2s_0^2/(3s)$, which is $N_Q/n_0$. The second of them then gives $v=\omega\ell^2/(2s_0)=v_Q$. The transit time is $\ell/v=3s/u_0$, and the impact speed is $\omega^2\ell^2/(2v)=u_0$. The current density is $en_0v_Q=\tfrac49\varepsilon_0u_0V_0/s^2$, which is Child's law. This proves (2), and (3) is the relation $\ell=v\tau$ divided by $s$.

The same solution measures what was dropped. The term omitted from (10) has the relative size $\ell/s=\eta$, and the term omitted from (11) has the relative size $\ell^2/s_0^2=\tfrac23\eta$. Because $v_Q\propto s^{-2}$, the edge speed changes by the fraction $2\eta$ during one transit. Both changes are thus of first order in $\eta$, and the first correction has to undo both.

### The first correction

Describe the slowing of the edge by the exponent

$$p=-\frac{d\ln v}{d\ln s}.$$

When the edge stood at $s-q$, its speed was $v\,(1+pq/s)$ to first order in $q/s$. Since the matrix ions have landed, every ion in flight was uncovered by the moving edge, and its age is the integral of the reciprocal edge speed over the distance $q$:

$$\theta=\frac qv\left(1-\frac{pq}{2s}\right),\qquad \theta^2=\frac{q^2}{v^2}\left(1-\frac{pq}{s}\right).\tag{14}$$

By the smoothness premise the relative remainders are of order $(q/s)^2$, and hence of order $\eta^2$ for $q\le\ell$. Inserting (14) into (10) and (11) gives

$$s-\ell=\frac{\omega^2\ell^3}{6v^2}\left(1-\frac{3p\ell}{4s}\right),\qquad s_0^2-\ell^2=\frac{\omega^2\ell^4}{4v^2}\left(1-\frac{4p\ell}{5s}\right).$$

In the small terms the quasi-static values $\ell/s=\eta$ and $\ell^2/s_0^2=\tfrac23\eta$ may be used, since the error made is of second order:

$$s\,(1-\eta)=\frac{\omega^2\ell^3}{6v^2}\left(1-\tfrac34p\eta\right),\qquad s_0^2\left(1-\tfrac23\eta\right)=\frac{\omega^2\ell^4}{4v^2}\left(1-\tfrac45p\eta\right).\tag{15}$$

**Inventory.** Dividing the second equation by the first eliminates $v$:

$$\frac{s_0^2}{s}\left(1+\tfrac13\eta\right)=\tfrac32\,\ell\left(1-\tfrac1{20}p\eta\right).$$

Solving for $\ell$ gives

$$\frac{N}{N_Q}=1+\left(\frac13+\frac p{20}\right)\eta.\tag{16}$$

**Edge speed.** The square root of the second equation of (15) is $v=\dfrac{\omega\ell^2}{2s_0}\left(1+\tfrac13\eta-\tfrac25p\eta\right)$. The factor $\ell^2$ brings in twice the correction (16), so

$$\frac{v}{v_Q}=1+\left(1-\frac{3p}{10}\right)\eta.\tag{17}$$

**Transit time.** By (14), $\tau=(\ell/v)\left(1-\tfrac12p\eta\right)$. With (16) and (17) this becomes

$$\frac{\tau}{\tau_Q}=1-\left(\frac23+\frac{3p}{20}\right)\eta.\tag{18}$$

**Impact speed.** The first integral of (8) is $u(\ell)=\dfrac{\omega^2\ell^2}{2v}\left(1-\tfrac13p\eta\right)$, so

$$\frac{u(\ell)}{u_0}=1-\left(\frac13-\frac p{15}\right)\eta.\tag{19}$$

The relative correction to $K$ is twice that to $u(\ell)$.

The exponent $p$ multiplies $\eta$ in each of these results, so its quasi-static value $p=2$ is sufficient. The terms without $p$ come from the advance of the edge during the transit, and the terms with $p$ come from its slowing. The coefficients of $\eta$ are collected below, and their sums prove (4) and the second part of (5).

| Quantity | Advance of the edge | Slowing of the edge | Sum |
|---|---|---|---|
| $N/N_Q$ | $1/3$ | $1/10$ | $13/30$ |
| $v/v_Q$ | $1$ | $-3/5$ | $2/5$ |
| $\tau/\tau_Q$ | $-2/3$ | $-3/10$ | $-29/30$ |
| $K/(eV_0)$ | $-2/3$ | $4/15$ | $-2/5$ |

**Flux.** Every uncovered ion is either in flight or has landed. The dose received per unit area is therefore

$$D=n_0(s-\ell).\tag{20}$$

Its time derivative is $\Gamma=n_0v\,(1-d\ell/ds)$. To leading order $\ell\propto1/s$, so $d\ell/ds=-\eta$ and $\Gamma=n_0v\,(1+\eta)$. The wafer receives more ions than the edge uncovers, because the inventory shrinks as the sheath grows. Inserting $v$ from (4) gives the coefficient $1+\tfrac25=\tfrac75$ in (5).

**The fraction in flight.** By (4), the two sides of the quasi-static identity become

$$\frac{N}{n_0s}=\eta\left(1+\tfrac{13}{30}\eta\right),\qquad \frac{\tau v}{s}=\eta\left(1-\tfrac{17}{30}\eta\right).\tag{21}$$

Their ratio is $1+\eta$ to first order, which proves (6). The length $\ell$ is the advance of the edge during the transit, so it equals $\tau$ times the mean edge speed over that transit. Equation (6) thus states that this mean exceeds the present speed by the fraction $\eta$.

### The impact energy by a second route

In a time-dependent potential, the sum of an ion's kinetic and potential energy changes at the rate $e\,\partial\phi/\partial t$, taken at fixed $x$. This sum is zero when the ion is uncovered and $K-eV_0$ when it lands. The rate is already of first order, so it may be evaluated with the Child potential (12), in which $y=s-x$, along the quasi-static path $y/s=z^3$. Here $z$ is the elapsed fraction of the transit. On that path $\partial\phi/\partial t=-\tfrac43V_0\,(v/s)\,z\,(1-z^3)$, and

$$K-eV_0=-\frac43\,eV_0\,\frac{\tau v}{s}\int_0^1z\,(1-z^3)\,dz=-\frac25\,\eta\,eV_0,$$

in agreement with (5).

### Thickness as a function of time

Put $S=s/s_0$. The quasi-static speed (2) reads $dS/dt=2\omega/(9S^2)$. Started from the matrix sheath, $S=1$ at $t=0$, it integrates to

$$S_Q^3=1+\tfrac23\,\omega t,\qquad \eta=\tfrac23\left(1+\tfrac23\,\omega t\right)^{-2/3}.\tag{22}$$

The corrected speed (4) gives $\omega\,dt/dS=\tfrac92\left(S^2-\tfrac4{15}\right)$, with a remainder of order $S^{-2}$. Its integral is

$$S^3-\tfrac45S=\tfrac23\,\omega t+C.\tag{23}$$

The constant $C$ is set by the beginning of the pulse, where $\eta$ is not small, so the expansion leaves it undetermined. Subtracting (22) from (23) and linearising gives, at a given time,

$$\frac{S}{S_Q}=1+\tfrac25\eta+\frac{C-1}{3S_Q^3}+O(\eta^2).\tag{24}$$

The term with $C$ is of order $\eta^{3/2}$. The shift (24) changes $\eta$ itself at second order, so the first-order corrections (4)–(6) may be evaluated with $\eta$ from (22). That expression contains $\omega t$ and no other parameter. At a given time the relative corrections therefore do not depend on the pulse height, and for $\omega t\gg1$ they scale as $(M/n_0)^{1/3}\,t^{-2/3}$.

## Size of the correction in the PH₃ plasma

### At the end of the pulse

The numbers in this section belong to the model, with its single ion species, its assumed pulse height and its ions at rest ahead of the edge. The scales (1) are $1/\omega$ = 140 ns, $u_0$ = 168 km/s and $s_0$ = 2.35 cm. The pulse has $\omega t_p$ = 35.8, so (22) gives $S_Q$ = 2.92, a thickness of 6.86 cm. The table compares the two descriptions at this thickness.

| Quantity | Quasi-static | With first correction | Change (%) |
|---|---|---|---|
| Inventory $N$ (cm⁻²) | 5.37 × 10⁸ | 5.55 × 10⁸ | +3.4 |
| Edge speed $v$ (km/s) | 4.39 | 4.53 | +3.1 |
| Transit time $\tau$ (µs) | 1.22 | 1.13 | −7.6 |
| Flux $\Gamma$ (cm⁻² s⁻¹) | 4.39 × 10¹⁴ | 4.87 × 10¹⁴ | +10.9 |
| Impact energy $K$ (keV) | 5 | 4.84 | −3.1 |

By (21) the fraction in flight is 0.0809, and the product of transit time and expansion rate is 0.0747. The quasi-static value of both is 0.0782.

The fraction in flight also connects the dose with the charge drawn from the supply. By Gauss's law the wafer carries the surface charge $-eN$, and it has absorbed the ion charge $eD$. The supply has therefore delivered a charge of magnitude $e(D+N)=en_0s$ per unit area. At this thickness the charge corresponds to 6.86 × 10⁹ ions per cm², of which 6.31 × 10⁹ per cm² have landed according to (20). The landed share is 91.9 %, against 92.2 % with the Child inventory.

A comparison at equal times involves (24) as well. At the end of the pulse its first-order term enlarges the sheath by 3.1 %, and each unit of $C-1$ adds 1.3 %. Since $N_Q\propto1/s$, the first-order change of the inventory at a given time is $\left(\tfrac{13}{30}-\tfrac25\right)\eta=\tfrac1{30}\eta$, or 0.26 %. This is smaller than the effect of one unit of $C$. The inventory is thus determined by the expansion as a function of thickness, while its correction at a given time in this pulse depends on the initial stage.

### The error left by the truncation

The derivation of (10) and (11) did not use the constancy of the voltage. For any prescribed motion of the edge, (10) fixes $\ell$, and the right side of (11) then equals $s_0^2V/V_0$, where $V$ is the voltage needed at that moment. The departure of $V$ from $V_0$ measures the error of an approximate motion without any expansion in $\eta$.

Both (22) and (23) have the form $\omega t=\tfrac32\left(S^3-2kS\right)+\text{const}$, with $k=0$ for the quasi-static motion and $k=\tfrac25$ for the corrected one. Put $q=\eta s\,w$ and $\ell=\eta s\,\lambda$, so that $\lambda=N/N_Q$. The age is a difference of two times, from which the constant drops out:

$$\frac{\theta}{\tau_Q}=h(w)=(1-k\eta)\,w-\eta w^2+\tfrac13\eta^2w^3.$$

With $\omega^2\tau_Q^2=6/\eta$, conditions (10) and (11) become

$$1=\eta\lambda+3\int_0^\lambda h^2\,dw,\qquad \frac{V}{V_0}=\tfrac23\eta\lambda^2+4\int_0^\lambda w\,h^2\,dw.\tag{25}$$

The first equation is solved numerically for $\lambda$, and the second then gives $V$. The table lists the results at the thicknesses that (22) assigns to three times in the pulse. In each case $\ell<s-s_0$, so the matrix ions have landed, as the premises require.

| $t$ (µs) | $\eta$ | $1+\tfrac{13}{30}\eta$ | $\lambda$ for $k=\tfrac25$ | $V/V_0-1$ for $k=0$ (%) | $V/V_0-1$ for $k=\tfrac25$ (%) |
|---|---|---|---|---|---|
| 1 | 0.207 | 1.090 | 1.104 | −6.3 | −0.38 |
| 2 | 0.139 | 1.060 | 1.066 | −4.0 | −0.15 |
| 5 | 0.0782 | 1.034 | 1.036 | −2.2 | −0.042 |

At each of the three thicknesses the first correction reduces the voltage error more than tenfold. At the last one, the first-order inventory and the inventory from (25) differ by less than a tenth of the correction itself.

### The part of the pulse that is quasi-static

A tolerance $\eta\le\eta_*$ on the growth per transit is met, according to (22), for

$$t\ge\frac{3}{2\omega}\left[\left(\frac{2}{3\eta_*}\right)^{3/2}-1\right].\tag{26}$$

For $\eta_*=1/10$, which limits the first-order correction to 4.3 % in the inventory and to 14 % in the flux, this time is 3.39 µs. The quasi-static sheath (22) therefore spends more than half of the 5 µs pulse outside that tolerance, and meets it during the last 1.61 µs.